# Equal populations of neutral and singly positive oxygen vacancies

## Problem

An oxygen vacancy in a non-magnetic, wide-gap oxide film can hold two electrons (neutral, V⁰), one (V⁺) or none (V²⁺). The ground state of V⁰ is a spin singlet, a single quantum state. The ground state of V⁺ is a spin doublet, two states of equal energy. V²⁺ has no trapped electron and one state.

Let \(E_0\), \(E_+\) and \(E_{2+}\) be the ground-state energies of the defect in the three charge states, including lattice relaxation and zero-point vibration. The vacancy exchanges electrons with a large reservoir at temperature \(T\) and Fermi level \(E_F\), here the electron chemical potential at that temperature. The zero-temperature transition level is

\[
\varepsilon = E_0-E_+ .
\]

Both \(\varepsilon\) and \(E_F\) are measured from the local valence-band edge. Assume that the levels do not move with temperature, that excited electronic states lie many \(kT\) up, that the vibrations are the same in all charge states, and that the vacancies do not interact.

1. At which Fermi level are V⁰ and V⁺ equally abundant?
2. Where are V⁺ and V²⁺ equally abundant, and what does this do to the range in which V⁺ dominates?
3. Evaluate the first answer at 300 K and at a 900 K anneal for a film with a 6 eV gap and \(\varepsilon=3\) eV. Decide how far it can be trusted in a real film.

## First estimate by scaling

Turning V⁰ into V⁺ moves one electron from the defect to the reservoir. The defect energy changes by \(E_+-E_0=-\varepsilon\), and the electron's place in the reservoir costs \(E_F\). The net cost is

\[
E_F+E_+-E_0=E_F-\varepsilon .
\]

At zero temperature the cheaper charge state wins, so the changeover is at \(E_F=\varepsilon\). At finite temperature the population ratio can depend on this cost only through the dimensionless number \((E_F-\varepsilon)/kT\), because the assumptions leave no other energy to compare it with. Equal populations therefore require

\[
E_F-\varepsilon=c\,kT ,
\]

where \(c\) is a pure number.

The sign of \(c\) follows from the spin. At \(E_F=\varepsilon\) the two charge states cost the same, but V⁺ has two states and V⁰ one, so V⁺ is more abundant. Restoring the balance requires a higher \(E_F\), which makes giving up an electron more costly. Hence \(c>0\). Taking \(c\approx1\) gives shifts of about 26 meV at 300 K and 78 meV at 900 K.

## Exact solution

### Weight of one state

Consider one state of the vacancy with energy \(E\) and \(n\) trapped electrons. If the total energy and electron number are \(E_t\) and \(N_t\), the reservoir has \(E_t-E\) and \(N_t-n\). The probability of this vacancy state is proportional to the number of reservoir states, \(\exp(S/k)\), where \(S\) is the reservoir entropy. At fixed volume,

\[
\frac{\partial S}{\partial E}=\frac1T,\qquad
\frac{\partial S}{\partial N}=-\frac{E_F}{T}.
\]

The reservoir is large, so a first-order expansion suffices:

\[
S(E_t-E,N_t-n)=S(E_t,N_t)-\frac{E}{T}+\frac{nE_F}{T}.
\]

The first term is common to all vacancy states. The weight of one state is therefore

\[
w=\exp\!\left[-\frac{E-nE_F}{kT}\right].
\]

### V⁰ and V⁺

V⁰ has \(n=2\) and one state; V⁺ has \(n=1\) and two. Adding the weights gives

\[
W_0=e^{-(E_0-2E_F)/kT},\qquad
W_+=2e^{-(E_+-E_F)/kT}.
\]

Dividing, and collecting the exponents,

\[
\frac{N_+}{N_0}=\frac{W_+}{W_0}
=2\exp\!\left[\frac{-E_++E_F+E_0-2E_F}{kT}\right]
=2\exp\!\left[-\frac{E_F-\varepsilon}{kT}\right].
\]

Any factor that fixes the total number of vacancies is common to both populations and cancels. The ratio is thus the same for a frozen vacancy content and for one in equilibrium with oxygen gas.

Equal populations mean that the ratio is one:

\[
\exp\!\left[\frac{E_F-\varepsilon}{kT}\right]=2 .
\]

Taking the logarithm gives the answer to the first question:

\[
\boxed{E_F=\varepsilon+kT\ln2}
\]

The energy cost of ionization is then balanced by \(T\) times the spin entropy \(k\ln2\). As \(T\to0\) the shift vanishes.

The share of V⁺ within the pair follows from the same ratio:

\[
f_+=\frac{N_+}{N_++N_0}
=\frac{1}{1+N_0/N_+}
=\frac{1}{1+\tfrac12e^{(E_F-\varepsilon)/kT}} .
\]

At \(E_F=\varepsilon\) this is \(1/(1+\tfrac12)=2/3\) at any non-zero temperature.

### V⁺ and V²⁺

V²⁺ has \(n=0\) and weight \(W_{2+}=e^{-E_{2+}/kT}\). With the second level \(\varepsilon_2=E_+-E_{2+}\),

\[
\frac{N_{2+}}{N_+}
=\frac{e^{-E_{2+}/kT}}{2e^{-(E_+-E_F)/kT}}
=\frac12\exp\!\left[\frac{\varepsilon_2-E_F}{kT}\right].
\]

Setting this to one gives \(E_F=\varepsilon_2-kT\ln2\). The doublet is now the state with more electrons, so the shift is downward. V⁺ is the most abundant charge state of the three between the two equalities, a range of width

\[
(\varepsilon+kT\ln2)-(\varepsilon_2-kT\ln2)=U+2kT\ln2,
\qquad U=\varepsilon-\varepsilon_2 ,
\]

provided this width is positive. Spin entropy widens the range by \(2kT\ln2\).

### Numbers for the film

At 300 K, \(kT=25.85\) meV and the shift is \(25.85\times0.693=17.9\) meV. At 900 K, \(kT=77.56\) meV and the shift is \(77.56\times0.6931=53.8\) meV. The equal-population Fermi levels are 3.018 eV and 3.054 eV above the valence edge. The last digits show the shift; they do not claim that a real level is known so finely.

To include V²⁺, the vacancy is modelled by two coupled orbitals with electron repulsion, which places \(\varepsilon_2\) at 2.562 eV. Then \(U=0.438\) eV, and at 900 K the range in which V⁺ dominates widens from 0.44 to about 0.55 eV. At the V⁰/V⁺ equality V²⁺ makes up only \(4.4\times10^{-4}\) of all vacancies.

A negative \(U\), which lattice relaxation can produce, changes this picture once its size exceeds \(2kT\ln2\). For \(U=-0.362\) eV at 900 K, V⁺ and V⁰ are still equal at \(\varepsilon+kT\ln2\), but each is 3.5% of the total and V²⁺ is 93%. The width \(U+2kT\ln2\) is negative here, so V⁺ is nowhere the most abundant state. The changeover between the majority states occurs where \(W_{2+}=W_0\), which means

\[
E_{2+}=E_0-2E_F,\qquad
E_F=\frac{E_0-E_{2+}}2=\frac{\varepsilon+\varepsilon_2}{2}.
\]

This contains no \(\ln2\), because both states are singlets.

## Comparison of estimate and solution

The first estimate gives the proportionality to \(T\), from scaling, and the correct sign, from counting spin states. Its choice \(c=1\) exceeds the exact \(c=\ln2=0.693\) by 44% of the exact value. The reason is visible in the ratio: raising \(E_F\) by \(kT\) divides \(N_+/N_0\) by \(e\), whereas the spin degeneracy requires division by 2. At the estimated Fermi level the ratio is \(2/e=0.74\), so V⁺ is 42% of the pair instead of half.

Scaling also relied on there being no second energy. If there is one, \(c\) is no longer a fixed number. Let \(Z_+\) and \(Z_0\) be the sums of Boltzmann factors over the internal states of each charge state, measured from its ground state. Replacing the state counts 2 and 1 by these sums gives

\[
E_F-\varepsilon=kT\ln\frac{Z_+}{Z_0}.
\]

Three cases show what this does.

**A low triplet of V⁰.** In the film example the triplet lies 1.562 eV up. Its weight relative to the singlet at 900 K is \(3e^{-1.562/0.07756}\approx5\times10^{-9}\), which is negligible. If the two orbitals are instead so weakly coupled that the triplet lies at 9.9 meV, then \(Z_0=1+3e^{-9.9/77.56}=3.64\). The single electron of V⁺ then also has a second doublet, about 100 meV up, and \(Z_+=2+2e^{-100/77.56}=2.55\). The shift becomes \(77.56\ln(2.55/3.64)\approx-28\) meV: its sign is reversed.

**A split doublet.** If exchange or a magnetic field separates the two spin states by \(\Delta\), then \(Z_+=1+e^{-\Delta/kT}\). For \(\Delta=0.5\) eV at 300 K the shift from the new ground-state level is below 0.0001 meV. A strongly magnetic host can therefore remove the \(\ln2\). An external field of 10 T acting on the spin does not: it moves the equality by only 0.0065 meV at 300 K.

**Unequal vibrations.** Suppose three modes stiffen from 40 to 44 meV when V⁰ becomes V⁺. Zero-point energies are already in \(\varepsilon\), so each mode of quantum \(\hbar\omega\) contributes the factor \(\sum_m e^{-m\hbar\omega/kT}=1/(1-e^{-\hbar\omega/kT})\). At 900 K the extra shift is

\[
3kT\ln\frac{1-e^{-40/77.56}}{1-e^{-44/77.56}}\approx-17\ \text{meV},
\]

which cancels about a third of the spin term.

### The real film

A gap near 6 eV with a vacancy level near its middle is a rough description of a thin gate-dielectric film, not data for a particular oxide. Real films break several assumptions by amounts comparable with the spin shift:

- If the valence edge drifts relative to the defect level by a rough 0.1 meV/K, the level measured from that edge moves by 90 meV between 0 and 900 K. The spin term amounts to 0.060 meV/K.
- A field of 1 MV/cm, modest for such films, changes the electron's potential energy by 100 meV per nm. The 900 K spin shift corresponds to a displacement of 0.54 nm, which is why \(E_F\) must be referred to the local band edge.
- For \(10^{19}\) singly charged vacancies per cm³, a high but plausible density in an oxygen-poor film, a sphere holding one vacancy on average has a radius of 2.9 nm. With relative permittivity 10 and no screening by mobile charges, the Coulomb energy at that distance is 50 meV. Measured from a common energy zero, the equality therefore scatters from site to site. More distant vacancies also contribute, so the scatter depends on the film thickness: for randomly placed vacancies and a defect midway between two metal plates, its standard deviation is about 57 meV in a 5 nm film and 81 meV in a 10 nm film. Referring \(E_F\) to the local band edge removes the part of this potential that is smooth across the defect.

Charge equilibrium is also an assumption. An electron leaving V⁰ for the conduction band must gain \(6-3=3\) eV. With a rough attempt rate \(\nu=10^{13}\ \text{s}^{-1}\), the emission time \(e^{3\,\text{eV}/kT}/\nu\) is about \(6\times10^3\) s at 900 K and \(10^{37}\) s at 300 K. With this fixed barrier the anneal must last hours for this route to act, or days if the attempt rate is a hundred times smaller. If the gap narrows on heating so that the barrier falls by 0.1 eV, the time at 900 K is 3.6 times shorter. At room temperature the route is closed. Tunnelling to an electrode can replace it. For a barrier \(B=3\) eV, a mass \(m\) of half the electron mass and a distance \(d=2\) nm, the time \(e^{2\kappa d}/\nu\), with \(\kappa=\sqrt{2mB}/\hbar\), is about 8 ms, if the electrode has empty states at the defect's energy and the lattice need not rearrange. Rearrangement with a reorganization energy \(\lambda\) slows the exchange mainly through a factor \(e^{\lambda/4kT}\) when the two charge states are equally favourable. A further factor of a few arises because mainly electrode states near the Fermi level take part. For \(\lambda=1\) eV at 300 K the time becomes roughly 5 to 15 minutes for vibrational quanta between 60 and 20 meV, and it is shorter for stiffer vibrations. Vacancies much deeper in a cooled film may keep the charge they had when exchange stopped.

The shift \(kT\ln2\) is thus the spin contribution to the equal-population point. Predicting that point in a real film also requires the vibrational, band-edge and electrostatic terms, which in these examples range at 900 K from about a third of the spin term to more than its full size. The main computed values are listed in the numerical output.

## Computed values

```
model gap: 6.00 eV
V+/V0 level above valence edge: 3.000 eV
V2+/V+ level above valence edge: 2.562 eV
ground degeneracies V+, V0: 2, 1
V0 triplet excitation: 1.562 eV
k ln 2: 0.05973 meV/K
300 K: kT = 25.85 meV
  equal-population shift: 17.92 meV
  equal-population Fermi level: 3.0179 eV
  V+ share of pair at level: 0.6667
  V2+ share of all at equality: 5.39e-09
900 K: kT = 77.56 meV
  equal-population shift: 53.76 meV
  equal-population Fermi level: 3.0538 eV
  V+ share of pair at level: 0.6667
  V2+ share of all at equality: 4.38e-04
negative-repulsion variant, 900 K:
  effective repulsion: -0.362 eV
  shares V2+, V+, V0: 0.9297, 0.0351, 0.0351
low-triplet variant, 900 K:
  triplet excitation: 9.90 meV
  equal-population shift: -27.58 meV
0.5 eV spin-splitting variant, 300 K:
  shift from its own level: 0.0000 meV
neglected effects, rough inputs:
  three modes V0, V+: 40.0, 44.0 meV
  vibrational change, 900 K: -16.71 meV
  relative edge drift: 0.10 meV/K
  edge change from 0 to 900 K: 90.0 meV
  applied field: 1.0 MV/cm
  potential energy change: 100.0 meV/nm
  distance matching 900 K shift: 0.538 nm
  charged-vacancy density: 1.0e+19 cm^-3
  relative permittivity: 10.0
  typical spacing radius: 2.88 nm
  Coulomb energy scale: 50.0 meV
  magnetic field: 10.0 T
  magnetic change, 300 K: 0.0065 meV
  triplet/singlet weight, 900 K: 5.41e-09
  attempt rate: 1.0e+13 s^-1
  emission barrier: 3.00 eV
  emission time, 300 K: 2.5e+37 s
  emission time, 900 K: 6.3e+03 s
  tunnelling mass: 0.50 electron masses
  tunnelling distance: 2.0 nm
  tunnelling time: 7.9e-03 s
```
